# Solute layer ahead of a planar freezing front in laser annealing: a numerical check

```python
"""Steady planar solidification with solute rejection (0 < k < 1).

Result under test, in the frame of the front, x pointing into the melt:
    c_L(x) = c0 * (1 + (1-k)/k * exp(-v*x/D)),  c_L(0) = c0/k,  c_S = c0
c0: far melt concentration; k: solid/liquid concentration ratio at the front;
v: front speed; D: solute diffusivity in the melt; X: thickness already frozen.
For k < 1/2 a melt that starts uniform approaches this state as
    c_S = c0 * (1 - (1-2k) * exp(-k*(1-k)*v*X/D))   at large X.
Internal units: nm and ns (1 m/s = 1 nm/ns); concentrations in units of c0.
"""
import numpy as np
from scipy.linalg import solve_banded

# Round model parameters, roughly typical of nanosecond laser melt annealing
D_cm2_s = 1.0e-4
D = D_cm2_s * 1e14 / 1e9          # nm^2/ns
v = 2.0                           # nm/ns
c0_cm3 = 1.0e19
melt_depth = 150.0                # nm
k_equilibrium = 0.02
v_trap = 5.0                      # nm/ns, speed of solute exchange at the front
D_solid_cm2_s = 1.0e-11
density_ratio = 0.9               # solid density / liquid density
atoms_cm3 = 5.0e22
liquidus_slope = 500.0            # K per atomic fraction (magnitude)
capillary = 100.0                 # K nm


def partition(speed):
    """Partition coefficient with solute trapping."""
    r = speed / v_trap
    return (k_equilibrium + r) / (1 + r)


def freeze(depth, k_part, frozen_end, step, cells):
    """Freeze a uniform melt of finite depth; conservative implicit volumes.

    The mesh shrinks with the melt. No solute crosses the free surface; the
    solid takes away k_part times the liquid concentration at the front.
    Returns frozen thickness, solid concentration, cell centres, melt profile.
    """
    h = 1.0 / cells
    dt = step / v
    half_speed = v * (1 - h * np.arange(1, cells)) / 2
    c = np.ones(cells)
    length = depth
    count = int(round(frozen_end / step))
    solid = np.empty(count)
    band = np.zeros((3, cells))
    for n in range(count):
        new_length = depth - (n + 1) * step
        d = D / (h * new_length)
        to_front = 1 / (1 - v * (1 - k_part) * h * new_length / (2 * D))
        band[1] = h * new_length
        band[1, :-1] += dt * (d - half_speed)
        band[1, 1:] += dt * (d + half_speed)
        band[1, 0] += dt * v * k_part * to_front
        band[0, 1:] = -dt * (d + half_speed)
        band[2, :-1] = -dt * (d - half_speed)
        c = solve_banded((1, 1), band, h * length * c)
        length = new_length
        solid[n] = k_part * c[0] * to_front
    frozen = step * np.arange(1, count + 1)
    centres = (np.arange(cells) + 0.5) * h * length
    return frozen, solid, centres, c


k = partition(v)
decay = D / v
amplitude = (1 - k) / k


def steady(x):
    return 1 + amplitude * np.exp(-x / decay)


# Solute trapping: integrate the exchange balance of a thin solid edge layer
edge = 1.0
for _ in range(3000):
    edge += 1e-3 * (v * (1 - edge) - v_trap * (edge - k_equilibrium)) / 0.3
assert abs(edge - k) < 1e-8

# Deep melt: does a uniform start lead to the claimed profile?
# The fine mesh keeps the slow drift of the discretization error, caused by
# the shrinking cells, well below the small gap 1 - c_S/c0 tested further on.
fine_cells, coarse_cells = 3000, 1200
frozen, solid, x, c = freeze(300.0, k, 200.0, 0.05, fine_cells)
near = x < 50
profile_error = np.max(np.abs(c[near] / steady(x[near]) - 1))
assert profile_error < 2e-3
front_sim = solid[-1] / k
assert abs(front_sim * k - 1) < 1e-3
window = (x > 1) & (x < 15)
decay_sim = -1 / np.polyfit(x[window], np.log(c[window] - 1), 1)[0]
assert abs(decay_sim / decay - 1) < 0.01
deficit_sim = np.sum(1 - solid) * 0.05
inventory = amplitude * decay
assert abs(deficit_sim / inventory - 1) < 5e-3


# Approach to the steady state: rate and amplitude of the slowest mode
def relaxation(frozen_x, solid_c):
    i, j = np.searchsorted(frozen_x, [79.99, 139.99])
    gap_i, gap_j = 1 - solid_c[i], 1 - solid_c[j]
    rate = np.log(gap_i / gap_j) / (frozen_x[j] - frozen_x[i])
    return rate, gap_j, frozen_x[j]


k_second = 0.15
frozen2, solid2, _, _ = freeze(300.0, k_second, 200.0, 0.05, fine_cells)
relax_rows = []
for kk, fx, sc, tol in ((k, frozen, solid, 0.04),
                        (k_second, frozen2, solid2, 0.02)):
    rate_sim, gap, at = relaxation(fx, sc)
    rate = kk * (1 - kk) * v / D
    gap_formula = (1 - 2 * kk) * np.exp(-rate * at)
    assert abs(rate_sim / rate - 1) < 0.03
    assert abs(gap / gap_formula - 1) < tol
    relax_rows.append((kk, 1 / rate, 1 / rate_sim, gap_formula, gap))
frozen_c, solid_c, _, _ = freeze(300.0, k, 141.0, 0.05, coarse_cells)
gap_coarse = relaxation(frozen_c, solid_c)[1]

# Actual finite melt, with a check on the time step
end = melt_depth - 2.0
fz, sol, _, _ = freeze(melt_depth, k, end, 0.025, 600)
fz_c, sol_c, _, _ = freeze(melt_depth, k, end, 0.05, 600)
left_depths = [20.0, 10.0, 5.0, 2.0]
pile = [np.interp(melt_depth - s, fz, sol) for s in left_depths]
pile_c = [np.interp(melt_depth - s, fz_c, sol_c) for s in left_depths]
assert np.allclose(pile, pile_c, rtol=0.02)
middle = np.interp(melt_depth / 2, fz, sol)
depth_99 = fz[np.argmax(sol > 0.99)]
top_dose = melt_depth - np.sum(sol[fz < melt_depth - 10 + 1e-6]) * 0.025

# Planarity: solute field around a front displaced by eps*cos(omega*y)
p = v / D
omega, eps, s = 0.3, 0.01, 0.01


def beta_of(w):
    return p / 2 + np.sqrt(p * p / 4 + w * w)


beta = beta_of(omega)
mode = k * p * amplitude * p / (beta - (1 - k) * p)


def field(xx, yy):
    return steady(xx) + eps * mode * np.cos(omega * yy) * np.exp(-beta * xx)


for y in (0.0, 1.7, 4.1, 8.0):
    xf = eps * np.cos(omega * y)
    cx = (field(xf + s, y) - field(xf - s, y)) / (2 * s)
    cy = (field(xf, y + s) - field(xf, y - s)) / (2 * s)
    lap = (field(xf + s, y) + field(xf - s, y) + field(xf, y + s)
           + field(xf, y - s) - 4 * field(xf, y)) / s**2
    assert abs(D * lap + v * cx) < 1e-5
    slope = eps * omega * np.sin(omega * y)
    residual = v * (1 - k) * field(xf, y) + D * (cx + slope * cy)
    assert abs(residual) < 0.02 * v * amplitude * p * eps
# Interface change read from the field at the crest, against its closed form
crest_change = (field(eps, 0.0) - steady(0.0)) / eps
crest_formula = -p * amplitude * (beta - p) / (beta - (1 - k) * p)
assert abs(crest_change / crest_formula - 1) < 0.02

solute_kelvin = liquidus_slope * c0_cm3 / atoms_cm3 * amplitude
waves = np.logspace(-3, 1, 400)
b = beta_of(waves)
drive = solute_kelvin * p * (b - p) / (b - (1 - k) * p)
drive_ratio = np.max(drive / (capillary * waves**2))
ratio_limit = solute_kelvin * D / (capillary * k * v)
assert abs(drive_ratio / ratio_limit - 1) < 1e-3
assert drive_ratio < 1

freeze_time = melt_depth / v
solid_spread = np.sqrt(2 * D_solid_cm2_s * 1e5 * freeze_time)

print(f"Melt diffusivity D = {D_cm2_s:.1e} cm2/s")
print(f"Front speed v = {v:.2f} m/s; melt depth = {melt_depth:.0f} nm")
print(f"Far concentration c0 = {c0_cm3:.2e} cm^-3")
print(f"Equilibrium k_e = {k_equilibrium:.3f}; v_d = {v_trap:.1f} m/s")
print(f"k at this speed: formula {k:.4f}, time integration {edge:.4f}")
print(f"Decay length D/v = {decay:.3f} nm; simulated {decay_sim:.3f} nm")
print(f"Interface liquid c0/k = {c0_cm3 / k:.3e} cm^-3")
print(f"Interface liquid, simulated = {c0_cm3 * front_sim:.3e} cm^-3")
print(f"Largest relative profile error, x < 50 nm = {profile_error:.1e}")
for xx in (0.0, 5.0, 10.0, 20.0):
    print(f"Steady melt at x = {xx:.0f} nm: {c0_cm3 * steady(xx):.3e} cm^-3")
print(f"Layer inventory N = {inventory * c0_cm3 * 1e-7:.3e} cm^-2")
print(f"Simulated solid deficit = {deficit_sim * c0_cm3 * 1e-7:.3e} cm^-2")
print(f"Total dose in melt = {melt_depth * c0_cm3 * 1e-7:.3e} cm^-2")
print(f"Freezing time = {freeze_time:.1f} ns; D/v^2 = {D / v**2:.2f} ns")
print(f"Relaxation time 1/s = {D / (v**2 * k * (1 - k)):.2f} ns")
for kk, length, length_sim, g, gs in relax_rows:
    print(f"k = {kk:.2f}: relaxation length {length:.2f} nm, "
          f"simulated {length_sim:.2f} nm")
    print(f"  1 - c_S/c0 at X = 140 nm: {g:.3e}, simulated {gs:.3e}")
print(f"Same gap for k = {k:.2f}, {coarse_cells} cells instead of "
      f"{fine_cells}: {gap_coarse:.3e}")
print("Finite melt (simulated):")
print(f"  first solid k*c0 = {k * c0_cm3:.2e} cm^-3")
print(f"  c_S/c0 at half the melt depth = {middle:.4f}")
print(f"  frozen thickness where c_S/c0 reaches 0.99 = {depth_99:.1f} nm")
for left, value in zip(left_depths, pile):
    print(f"  c_S/c0 at {left:.0f} nm below the surface = {value:.2f}")
print(f"  dose in top 10 nm = {top_dose * c0_cm3 * 1e-7:.2e} cm^-2")
print(f"  same 10 nm at uniform c0 = {10 * c0_cm3 * 1e-7:.2e} cm^-2")
print("Other neglected effects:")
for speed in (1.5, 2.5):
    ks = partition(speed)
    print(f"  v = {speed:.1f} m/s: k = {ks:.3f}, "
          f"c0/k = {c0_cm3 / ks:.2e} cm^-3, D/v = {D / speed:.2f} nm")
print(f"  c0/k_e (no trapping) = {c0_cm3 / k_equilibrium:.2e} cm^-3")
print(f"  solid diffusivity assumed = {D_solid_cm2_s:.1e} cm2/s")
print(f"  spread in solid over freezing time = {solid_spread:.4f} nm")
print(f"  solid/liquid density ratio assumed = {density_ratio:.2f}")
print(f"  decay length with that ratio = {decay / density_ratio:.2f} nm")
print(f"  atomic density assumed = {atoms_cm3:.1e} cm^-3")
print(f"  liquidus slope assumed = {liquidus_slope:.0f} K/atomic fraction")
print(f"  capillary coefficient assumed = {capillary:.0f} K nm")
print(f"  liquidus shift across layer m*B = {solute_kelvin:.3f} K")
print(f"  largest solute drive / capillary restoring = {drive_ratio:.4f}")
print("all tests passed")
```

Output:

```
Melt diffusivity D = 1.0e-04 cm2/s
Front speed v = 2.00 m/s; melt depth = 150 nm
Far concentration c0 = 1.00e+19 cm^-3
Equilibrium k_e = 0.020; v_d = 5.0 m/s
k at this speed: formula 0.3000, time integration 0.3000
Decay length D/v = 5.000 nm; simulated 5.000 nm
Interface liquid c0/k = 3.333e+19 cm^-3
Interface liquid, simulated = 3.333e+19 cm^-3
Largest relative profile error, x < 50 nm = 1.0e-04
Steady melt at x = 0 nm: 3.333e+19 cm^-3
Steady melt at x = 5 nm: 1.858e+19 cm^-3
Steady melt at x = 10 nm: 1.316e+19 cm^-3
Steady melt at x = 20 nm: 1.043e+19 cm^-3
Layer inventory N = 1.167e+13 cm^-2
Simulated solid deficit = 1.166e+13 cm^-2
Total dose in melt = 1.500e+14 cm^-2
Freezing time = 75.0 ns; D/v^2 = 2.50 ns
Relaxation time 1/s = 11.90 ns
k = 0.30: relaxation length 23.81 nm, simulated 23.64 nm
  1 - c_S/c0 at X = 140 nm: 1.118e-03, simulated 1.146e-03
k = 0.15: relaxation length 39.22 nm, simulated 39.21 nm
  1 - c_S/c0 at X = 140 nm: 1.971e-02, simulated 1.977e-02
Same gap for k = 0.30, 1200 cells instead of 3000: 1.169e-03
Finite melt (simulated):
  first solid k*c0 = 3.00e+18 cm^-3
  c_S/c0 at half the melt depth = 0.9820
  frozen thickness where c_S/c0 reaches 0.99 = 88.8 nm
  c_S/c0 at 20 nm below the surface = 1.00
  c_S/c0 at 10 nm below the surface = 1.03
  c_S/c0 at 5 nm below the surface = 1.22
  c_S/c0 at 2 nm below the surface = 1.92
  dose in top 10 nm = 2.16e+13 cm^-2
  same 10 nm at uniform c0 = 1.00e+13 cm^-2
Other neglected effects:
  v = 1.5 m/s: k = 0.246, c0/k = 4.06e+19 cm^-3, D/v = 6.67 nm
  v = 2.5 m/s: k = 0.347, c0/k = 2.88e+19 cm^-3, D/v = 4.00 nm
  c0/k_e (no trapping) = 5.00e+20 cm^-3
  solid diffusivity assumed = 1.0e-11 cm2/s
  spread in solid over freezing time = 0.0122 nm
  solid/liquid density ratio assumed = 0.90
  decay length with that ratio = 5.56 nm
  atomic density assumed = 5.0e+22 cm^-3
  liquidus slope assumed = 500 K/atomic fraction
  capillary coefficient assumed = 100 K nm
  liquidus shift across layer m*B = 0.233 K
  largest solute drive / capillary restoring = 0.0389
all tests passed
```
